# The Landau-Zener Sweep: Survival Probability and Stokes Phase from Parabolic Cylinder Functions, part 2

Two atoms pass, at constant speed $v$, a point where the energies of two diabatic states (states of fixed electronic character) cross. We want the probabilities and phases of the possible outcomes. The crossing is reached at $t=0$, and $\varepsilon_1-\varepsilon_2=\alpha t$ with $\alpha=v\,dF$. Here $dF>0$ is a single symbol for the magnitude of the force difference. The coupling $V$ is constant, real and positive, and the mean energy has been removed. With $\tau=t\sqrt{\alpha/\hbar}$, $g=V/\sqrt{\hbar\alpha}$, $\delta=g^2$ and a prime for $d/d\tau$, the amplitudes obey

$$ic_1'=\frac{\tau}{2}c_1+g\,c_2,\qquad ic_2'=g\,c_1-\frac{\tau}{2}c_2. \tag{1}$$

The system starts in state 1, and $P$ is the limit of $|c_1|^2$ at late times. At the crossing itself $|c_1|^2=(1+e^{-\pi\delta})/2$.

With $z=-e^{i\pi/4}\tau$, the solution for state 2 is

$$c_2=B\,e^{-z^2/4}I(z),\qquad I(z)=\int_0^\infty s^{i\delta}e^{-zs-s^2/2}\,ds, \tag{5}$$

where the constant

$$B=\frac{g\,e^{-3i\pi/4}\,e^{-\pi\delta/4}}{\Gamma(1+i\delta)} \tag{8}$$

gives the start in state 1 unit norm. The amplitude $c_1$ contains a similar integral $J(z)$, with the extra factor $s+z$ in the integrand.

For $\tau\to+\infty$ the contour is split into a ray from $s=0$ and a horizontal line $s=s_0+u$ through the saddle $s_0=-z=e^{i\pi/4}\tau$. The two parts give

$$I_{\rm ray}\to\Gamma(1+i\delta)z^{-1-i\delta},\qquad J_{\rm ray}\to\Gamma(1+i\delta)z^{-i\delta},\qquad \arg z=-\frac{3\pi}{4}. \tag{11}$$

$$I_{\rm line}=e^{z^2/2}\int_{-\infty}^{\infty}(s_0+u)^{i\delta}e^{-u^2/2}du\to\sqrt{2\pi}\,s_0^{i\delta}\,e^{z^2/2}. \tag{12}$$

For real $y$,

$$|\Gamma(1+iy)|^2=iy\,\Gamma(iy)\Gamma(1-iy)=\frac{\pi y}{\sinh\pi y}. \tag{15}$$

The example uses atomic units ($\hbar=1$): $V=0.002$ hartree, $dF=0.02$ hartree/bohr and $v=0.002$. Then $\delta=0.1$, $g=0.3162$ and $P=0.5335$. One unit of $\tau$ is 158 atomic units of time, in which the pair moves 0.3162 bohr. With a reduced mass of 50000 electron masses, the kinetic energy is $0.1$ hartree.

## The Stokes phase and its observation

The two diabatic amplitudes $c_1,c_2$ obey equation (1) in the scaled time $\tau=t\sqrt{\alpha/\hbar}$, with $\alpha=v\,dF$, scaled coupling $g=V/\sqrt{\hbar\alpha}$ and $\delta=g^2$. The system starts in state 1, which is the lower state at early times. The solution has the limits

$$c_1\to|\tau|^{-i\delta}e^{-i\tau^2/4}\ (\tau\to-\infty),\qquad c_1\to e^{-\pi\delta}\tau^{-i\delta}e^{-i\tau^2/4}\ (\tau\to+\infty),$$

and the survival probability is $P=e^{-2\pi\delta}$. The amplitude $c_2$ is given by (5), with the constant $B$ of (8). Its integral at late times is the sum of the ray part (11) and the line part (12).

The ray part of $c_2$ falls off as $1/\tau$, so the line part is what survives. With $z^2=i\tau^2$, the exponentials combine to $e^{-z^2/4}e^{z^2/2}=e^{i\tau^2/4}$. The power of the saddle position $s_0=e^{i\pi/4}\tau$ is

$$s_0^{i\delta}=\tau^{i\delta}e^{(i\pi/4)(i\delta)}=\tau^{i\delta}e^{-\pi\delta/4}.$$

Together with the factor $e^{-\pi\delta/4}$ in $B$ this gives

$$c_2\to\frac{g\sqrt{2\pi}\;e^{-\pi\delta/2}\,e^{-3i\pi/4}}{\Gamma(1+i\delta)}\;\tau^{i\delta}e^{i\tau^2/4}\qquad(\tau\to+\infty). \tag{17}$$

The modulus provides a check on the two separate parts of the contour. By (15),

$$|c_2|^2\to2\pi\delta\,e^{-\pi\delta}\,\frac{\sinh\pi\delta}{\pi\delta}=2e^{-\pi\delta}\sinh\pi\delta=1-e^{-2\pi\delta},$$

which is $1-P$, as conservation of the norm demands.

To give the phase a meaning, we compare the amplitude at $\tau=T$ with the one at $\tau=-T$, for large $T$. The phase of $1/\Gamma(1+i\delta)$ is $-\arg\Gamma(1+i\delta)=\arg\Gamma(1-i\delta)$, where $\arg\Gamma$ is the continuous branch that vanishes at $\delta=0$. Division by $c_1(-T)=T^{-i\delta}e^{-iT^2/4}$ gives

$$\frac{c_2(T)}{c_1(-T)}=\sqrt{1-P}\;\exp i\left[\frac{T^2}{2}+2\delta\ln T-\frac{3\pi}{4}+\arg\Gamma(1-i\delta)\right]. \tag{18}$$

Most of this phase is accumulated by following the energy of the occupied level. The adiabatic levels are the eigenvalues of the Hamiltonian at fixed time, which in scaled units are

$$E_\pm=\pm\sqrt{\frac{\tau^2}{4}+\delta}.$$

The phase collected on one side of the crossing is therefore

$$\zeta(T)=\int_0^T\sqrt{\frac{\tau^2}{4}+\delta}\;d\tau=\frac14\left[T\sqrt{T^2+4\delta}+4\delta\,\operatorname{arsinh}\frac{T}{2g}\right].$$

For large $T$ the first term in the bracket tends to $T^2+2\delta$, and $\operatorname{arsinh}(T/2g)$ tends to $\ln(T/g)=\ln T-\tfrac12\ln\delta$. Hence

$$\zeta(T)\to\frac{T^2}{4}+\delta\ln T+\frac\delta2(1-\ln\delta). \tag{19}$$

A system that stays on the lower level acquires the factor $e^{i\zeta}$ before the crossing and again after it. We subtract $2\zeta$ from the phase in (18). The terms in $T$ cancel, including the logarithm, and what is left is

$$-\frac{3\pi}{4}+\delta(\ln\delta-1)+\arg\Gamma(1-i\delta)=\varphi_S-\pi,$$

with the Stokes phase

$$\varphi_S=\frac\pi4+\delta(\ln\delta-1)+\arg\Gamma(1-i\delta). \tag{20}$$

The remaining $-\pi$ belongs to the basis vectors. We write $\tau=-R\cos2\theta$ and $2g=R\sin2\theta$ with $R=\sqrt{\tau^2+4\delta}$, so that $\theta$ runs from $0$ to $\pi/2$ during the sweep. The adiabatic vectors are

$$|{-}\rangle=\begin{pmatrix}\cos\theta\\-\sin\theta\end{pmatrix},\qquad |{+}\rangle=\begin{pmatrix}\sin\theta\\\cos\theta\end{pmatrix}.$$

For the lower one, the first row of the Hamiltonian gives

$$\frac\tau2\cos\theta-g\sin\theta=-\frac R2\left(\cos2\theta\cos\theta+\sin2\theta\sin\theta\right)=-\frac R2\cos\theta,$$

and the second row gives

$$g\cos\theta+\frac\tau2\sin\theta=\frac R2\left(\sin2\theta\cos\theta-\cos2\theta\sin\theta\right)=-\frac R2(-\sin\theta).$$

This confirms the eigenvalue $E_-=-R/2$, and the orthogonal vector belongs to $E_+$. The vectors are real and normalized, so each is orthogonal to its own derivative, and following them adds no further phase.

The lower vector starts as $(1,0)$ and ends as $(0,-1)$. The amplitude on the lower level is therefore $-c_2$, and the minus sign cancels the factor $e^{-i\pi}$. The system stays on the lower level with the amplitude

$$\sqrt{1-P}\;e^{i\varphi_S}\,e^{2i\zeta}. \tag{21}$$

Thus the sign and size of $\varphi_S$ in (20) go with real adiabatic vectors that are followed continuously. If the final lower vector were written as $(0,1)$ instead, the phase would change by $\pi$.

The amplitude for the transfer from the lower to the upper level is $c_1(T)/c_1(-T)=e^{-\pi\delta}=\sqrt P$. It is real, because the dynamical phases $e^{i\zeta}$ and $e^{-i\zeta}$ of the two halves cancel.

A start in state 2 needs no new calculation. The Hamiltonian has zero trace, so the propagator from $-T$ to $T$ is unitary with unit determinant. Its second column is then fixed by its first. With $\chi=2\zeta+\varphi_S$, the diabatic propagator is

$$U=\begin{pmatrix}\sqrt P&\sqrt{1-P}\,e^{-i\chi}\\-\sqrt{1-P}\,e^{i\chi}&\sqrt P\end{pmatrix}. \tag{22}$$

The upper adiabatic vector starts as $(0,1)$ and ends as $(1,0)$. When the second column is projected on the final adiabatic vectors and the dynamical phases are removed, the crossing is described by the matrix

$$G=\begin{pmatrix}\sqrt{1-P}\,e^{-i\varphi_S}&\sqrt P\\-\sqrt P&\sqrt{1-P}\,e^{i\varphi_S}\end{pmatrix}, \tag{23}$$

with rows and columns in the order upper, lower. The crossing may thus be treated as a sudden event at $\tau=0$, with adiabatic evolution before and after it, as long as the phases in $G$ are kept.

The fast limit of the phase can be understood from first-order perturbation theory. As $\delta\to0$, both $\delta\ln\delta$ and $\arg\Gamma(1-i\delta)$ vanish, and (20) gives $\varphi_S\to\pi/4$. To first order in $g$, the amplitude transferred to state 2, without its own energy phase, is

$$-ig\int_{-\infty}^{\infty}e^{-i\tau^2/2}d\tau=-ig\sqrt{2\pi}\,e^{-i\pi/4}=g\sqrt{2\pi}\,e^{-3i\pi/4},$$

in agreement with (17). The squared modulus is $2\pi\delta$, the small-$\delta$ form of $1-P$. The phase $-3\pi/4$ equals $\pi/4-\pi$, where $-\pi$ is again the sign of the final lower vector. The limiting value is thus $\pi/4=\pi-\pi/2-\pi/4$: the sign of the final lower vector gives $\pi$, the factor $-i$ of the Schrödinger equation gives $-\pi/2$, and the Fresnel integral over the time of the transition gives $-\pi/4$.

In the slow limit we use Stirling's series for $\ln\Gamma(1+w)$ at $w=i\delta$:

$$\ln\Gamma(1+w)\approx\left(w+\frac12\right)\ln w-w+\frac12\ln2\pi+\frac1{12w},\qquad \ln w=\ln\delta+\frac{i\pi}2 .$$

Its imaginary part is

$$\arg\Gamma(1+i\delta)\approx\delta\ln\delta+\frac\pi4-\delta-\frac1{12\delta}.$$

Since $\arg\Gamma(1-i\delta)$ is the negative of this, the first three terms cancel in (20) and

$$\varphi_S\approx\frac1{12\delta}\qquad(\delta\gg1). \tag{24}$$

The phase dies out as the motion becomes adiabatic, but as a power of $1/\delta$, whereas the transition probability $P$ falls exponentially. Even when almost no population changes level, a small correction to the adiabatic phase remains. The program finds a steady decrease of $\varphi_S$ on a grid from $\delta=10^{-4}$ to $30$.

For the example with $\delta=0.1$, the three terms of (20) are

$$\varphi_S=0.78540+0.1\,(-2.30259-1)+0.05732=0.51246\ \text{rad}.$$

Direct integration gives $0.51245$ rad. At other sweep rates the formulas give the following values.

| $\delta$ | $P$ | $\varphi_S$ (rad) |
|---|---|---|
| 0.02 | 0.8819 | 0.6987 |
| 0.10 | 0.5335 | 0.5125 |
| 0.30 | 0.1518 | 0.2870 |
| 1.00 | 0.0019 | 0.0870 |

For all four rows the numerical check compares the whole matrix (23), moduli and phases, with direct integration.

A calculation over a finite time must choose carefully what it records. At $\tau=T$ the diabatic and adiabatic vectors still differ by an angle of about $g/T$. The population of state 1 therefore contains an interference term of size up to $2\sqrt{P(1-P)}\,g/T$. A start in the diabatic state at $-T$ adds a term of the same size. In the example at $T=30$, $g/T=0.0105$, so the two together can reach about $0.021$. The computed diabatic population is $0.5469$, which is $0.0135$ above $P$.

Adiabatic populations settle faster. From $\cot2\theta=-\tau/2g$ one finds $\theta'=g/(\tau^2+4\delta)$, which is the rate that couples the adiabatic levels. The coupling acts with a phase that rotates at the gap frequency $\sqrt{\tau^2+4\delta}$. Integration by parts shows that cutting off the sweep at $T$ leaves an amplitude of about $\theta'$ divided by this frequency, which is $g/T^3$. For the example this is about $10^{-5}$. The directly integrated values of $P$ and $\varphi_S$ quoted here were therefore taken in the adiabatic basis.

In a single passage that starts in one state, the final populations do not depend on $\varphi_S$. It becomes visible when the system passes the crossing twice, as in a collision where the atoms come in, turn round and separate. As a simple model, let the motion be reversed suddenly at $\tau=T$ and retraced at the same speed.

On the way back the Hamiltonian takes the same values in the opposite order. The forward propagator is a product of short steps $e^{-iH\Delta\tau}$. Each step is a symmetric matrix, because $H$ is real and symmetric. Reversing the order of symmetric factors gives the transpose of the product, so the return propagator is $U^{\mathsf T}$. The amplitude for starting in state 1 and finishing in state 2 is

$$\left(U^{\mathsf T}U\right)_{21}=U_{12}U_{11}+U_{22}U_{21}=\sqrt{P(1-P)}\left(e^{-i\chi}-e^{i\chi}\right)=-2i\sqrt{P(1-P)}\,\sin\chi .$$

The two terms are the two ways to change the diabatic state once: on the way out or on the way in. With $\Phi=2\zeta(T)$, the probability is

$$P_{1\to2}=4P(1-P)\sin^2(\Phi+\varphi_S),\qquad \Phi=\frac1{2\hbar}\int(E_+-E_-)\,dt, \tag{25}$$

where $E_\pm$ in the integral are in ordinary energy units and the integral runs from the first crossing to the second. Starting farther out than $-T$ adds only a phase to each adiabatic state and does not change the result, up to the end corrections discussed above: of order $g/T^3$ for adiabatic populations, but of order $g/T$ for diabatic ones. If $\Phi$ varies over many fringes, for instance through a spread of turning points, $\sin^2$ averages to one half and the probability becomes $2P(1-P)$. The Stokes phase is then lost from the average.

In the example, let the motion turn at 4.00 bohr beyond the crossing. In scaled time this is $T=4.00/0.3162=12.65$. Equation (19) gives

$$\Phi=2\zeta\approx\frac{T^2}{2}+2\delta\ln T+\delta(1-\ln\delta)=80.00+0.51+0.33=80.84\ \text{rad}.$$

These numbers belong to the prescribed-path model. At the turn the diabatic gap is $0.02\times4.00=0.08$ hartree, which is 80% of the kinetic energy of $0.1$ hartree found above, so a pair of that mass would not keep one common speed over this distance and its $\Phi$ would differ. The largest possible transition probability is $4P(1-P)=0.9955$. Three neighbouring turning points give the following values. The direct integration starts in the lower adiabatic state at $\tau=-30$ and records the population of the upper adiabatic state on return to that point. Diabatic populations taken there differ by terms of order $g/30$, about $0.01$.

| Turn (bohr) | $\Phi$ (rad) | Direct | With $\varphi_S$ | Without $\varphi_S$ |
|---|---|---|---|---|
| 4.00 | 80.838 | 0.105 | 0.105 | 0.556 |
| 4.02 | 81.641 | 0.206 | 0.206 | 0.002 |
| 4.04 | 82.448 | 0.913 | 0.913 | 0.479 |

The dynamical phase alone would predict almost no transition at 4.02 bohr, where direct integration gives about 21%. The neglected phase of 0.51 rad is small compared with $\Phi$, but it must be compared with $\pi$, the change of $\Phi$ from one fringe to the next. Between the rows of the table $\Phi$ grows by about 0.80 rad per 0.02 bohr, or 40 rad per bohr. A fringe is therefore about 0.08 bohr wide, and omitting $\varphi_S$ displaces the pattern by about 0.013 bohr.

The sudden reversal is an idealization with a small effect of its own. It reverses the sign of $\theta'$ at once, so the end terms of the two legs add to an amplitude of about $2g/T^3$, here $3\times10^{-4}$. That is why the turn must lie well outside the crossing region. If the turning point approaches the crossing, the two transitions overlap in time, the limits used for $U$ no longer hold, and (25) fails. For a smooth turn far from the crossing, the first passage is described by $G$ and the return passage by its transpose $G^{\mathsf T}$, in which the two elements $\pm\sqrt P$ change places; using $G$ twice would wrongly turn the sine in (25) into a cosine. For a prescribed path, equation (25) then holds with $\Phi$ computed from the actual adiabatic gap, provided that the speed is the same at both passages and the sweep is nearly linear while each transition takes place. In a real collision the turn is made by the forces, and each adiabatic level has its own turning point. The phase in (25) is then the difference of the nuclear actions, $\hbar\Phi=\int p_-\,dx-\int p_+\,dx$, each taken from the crossing to the turning point of that level, and the time integral of the gap along one common path can miss it by many fringes. For two linear potentials with slopes $F_1<F_2$, mass $m$ and kinetic energy $E$ at the crossing, and with $V$ neglected, the actions give $\hbar\Phi=\tfrac23\sqrt{2m}\,E^{3/2}\,dF/(F_1F_2)$, while a path under the mean force replaces $F_1F_2$ by $[(F_1+F_2)/2]^2$. With slopes of $0.02$ and $0.04$ hartree/bohr and the mass and energy of the example, these are about 167 and 148 rad. The relative phase between the two paths must also survive from one crossing to the next. If it is randomized, the fringes are lost and the average $2P(1-P)$ is what remains.

## Computed values

```
INPUT (atomic units)
coupling V = 0.0020 hartree
force difference dF = 0.0200 hartree/bohr
speed v = 0.0020 a.u.
reduced mass = 50000 electron masses
INTERMEDIATE VALUES
sweep rate v*dF = 4.000e-05 hartree per a.u. of time
delta = 0.1000 (dimensionless)
scaled coupling g = 0.3162 (dimensionless)
time unit of the sweep = 158.11 a.u. of time
distance covered in it = 0.3162 bohr
kinetic energy = 0.1000 hartree
dF*distance/kinetic energy = 0.0632
SINGLE PASSAGE (dimensionless; phases in rad)
survival P, formula = 0.53349
survival P, direct integration = 0.53347
diabatic population at tau = 30: 0.54694
ringing scale g/tau there = 0.01054
adiabatic stay probability 1-P = 0.46651
Stokes phase, formula = 0.51246 rad
Stokes phase, direct integration = 0.51245 rad
arg Gamma(1-i delta) = 0.05732 rad
population 1 at crossing, formula = 0.86520
population 1 at crossing, direct = 0.86520
TABLE: delta, P formula, P direct, phase formula, direct (rad)
0.02  0.88191  0.88190  0.69870  0.69870
0.10  0.53349  0.53347  0.51246  0.51245
0.30  0.15184  0.15185  0.28703  0.28701
1.00  0.00187  0.00186  0.08704  0.08704
DOUBLE PASSAGE: turn (bohr), Phi (rad), transition probability:
direct, formula, formula without Stokes phase
4.00  80.8378  0.1052  0.1052  0.5555
4.02  81.6408  0.2057  0.2057  0.0016
4.04  82.4478  0.9130  0.9131  0.4789
fringe ceiling 4P(1-P) = 0.99551
ACCURACY (dimensionless)
closed form vs direct, largest error = 2.7e-05
contour split at tau = 3, error = 2.8e-17
ray limit at tau = 30, relative error = 1.1e-03
line limit at tau = 30, relative error = 5.6e-05
```
